Why the 2p± donor splitting equals the cyclotron energy, and when not

**Q.** I measure two far-infrared lines of a shallow donor in GaAs, 1s → 2p− and 1s → 2p+, in a magnetic field. Neither line follows a simple law, yet their separation is close to the cyclotron energy. Why should a bound electron know the free-electron cyclotron frequency?

**A.** Begin with an electron of charge −e in an isotropic parabolic band of mass m. The donor is fixed, B points along +z, and spin and phonons are left out. The potential V(ρ,z) may be any function symmetric about the field axis. The Coulomb potential of the donor is one example. Then

H = (p + eA)²/2m + V, A = (B/2)(−y, x, 0).

This A has zero divergence, so p·A = A·p, and the square expands to

(p + eA)² = p² + 2eA·p + e²A².

The two field terms are

A·p = (B/2)(x p_y − y p_x) = (B/2)L_z, A² = B²ρ²/4.

With ω_c = eB/m > 0, this gives

H = p²/2m + (ω_c/2)L_z + mω_c²ρ²/8 + V.

L_z commutes with H, so write ψ = R(ρ,z)exp(iMφ). The second term becomes the number Mħω_c/2. In the remaining terms M enters through the centrifugal energy ħ²M²/(2mρ²), which doesn't depend on its sign. Both M = +1 and M = −1 therefore have the same radial equation, the same lowest R and the same eigenvalue ε(B):

E(2p±) = ε(B) ± ħω_c/2,

E(2p+) − E(2p−) = ħω_c.

All the difficulty of the Coulomb problem in a field sits in ε(B), which drops out. The 1s energy drops out too, because both lines start from it.

**Q.** Does that survive when the field is strong enough to squeeze the donor state?

**A.** Yes. No step treated the field or the Coulomb energy as small. For rough GaAs parameters, m = 0.067 m₀ and static permittivity 12.5, the effective rydberg Ry* is 5.834 meV and the effective Bohr radius a* is 9.87 nm. At 10 T the cyclotron energy is 17.279 meV, well above Ry*. The calculated parabolic lines lie at 4.657 and 21.935 meV. Their difference is 17.278 meV, which agrees to the rounding of the lines.

The strong-field limit offers another reading. Without V, the transverse motion in the M-even part of H is a planar oscillator of frequency ω_c/2. For |M| = 1 its lowest energy is (|M| + 1)ħω_c/2 = ħω_c. Adding ±ħω_c/2 gives free thresholds of ħω_c/2 for M = −1 and 3ħω_c/2 for M = +1, the first two Landau levels. The donor lowers both states by the same amount, ħω_c − ε(B). The two states belong to different Landau levels but have equal binding energies.

**Q.** You chose a gauge in which L_z appears by itself. Is the result an accident of that choice?

**A.** No. A change of gauge multiplies the wave function by a phase and leaves the energies alone. A numerical test used a planar model in the gauge A = (−By, 0), where L_z doesn't appear as a separate term. In effective atomic units (energy 2Ry*, length a*) the potential was −2/√(1+x²+y²). For ħω_c = 0.2, 0.5 and 1.0 the computed splittings were 0.199999, 0.500000 and 1.000000.

What does matter is axial symmetry. Suppose a weak perturbation W makes the x and y directions different. It couples M = +1 to M = −1 through a matrix element w. Measured from their mean energy, the two states have the matrix

[ ħω_c/2, w ; w*, −ħω_c/2 ].

Its eigenvalues are ±√((ħω_c/2)² + |w|²), so with δ₀ = 2|w|

splitting = √((ħω_c)² + δ₀²).

This keeps only the two 2p states and takes w as independent of B. In the planar model I replaced x² + y² by 1.1x² + 0.9y². The zero-field splitting was then 0.0319. At ħω_c = 0.2 the formula predicts √(0.2² + 0.0319²) = 0.2025, and diagonalization gave 0.2028.

For ħω_c ≫ δ₀ the excess is about δ₀²/(2ħω_c). Within these two states it is positive and fades as 1/B. That isn't a general signature. A non-axial potential also mixes in other states, which can make the excess fade more slowly, and a uniform electric field across B can even lower the splitting.

**Q.** My measured splitting falls below the straight line as B grows. What does the band do?

**A.** The conduction band of GaAs becomes flatter than a parabola as the kinetic energy rises. A two-band model with gap E_g describes this by

(E − V)[1 + (E − V)/E_g] = T,

where T = (p + eA)²/2m is the parabolic kinetic-energy operator. I use this relation as an effective model. It leaves out spin-orbit terms and terms from the gradient of V. Solving the quadratic for E − V, and taking the root that vanishes with T, gives

H = f(T) + V, f(T) = (E_g/2)[√(1 + 4T/E_g) − 1].

For T ≪ E_g use √(1+u) ≈ 1 + u/2 − u²/8 with u = 4T/E_g:

f(T) ≈ T − T²/E_g.

We need ⟨T²⟩ in the two parabolic 2p states. Let K be p²/2m + mω_c²ρ²/8 acting on the radial function for |M| = 1. Then

Tψ± = exp(±iφ)(K ± ħω_c/2)R.

Taking the squared norm of each side, with K Hermitian,

⟨T²⟩± = ⟨K²⟩ ± ħω_c⟨K⟩ + (ħω_c)²/4.

On subtraction the first and last terms cancel:

⟨T²⟩+ − ⟨T²⟩− = 2ħω_c⟨K⟩.

To first order in 1/E_g, the splitting therefore changes by

δ_np = −2ħω_c⟨K⟩/E_g.

At 10 T, ⟨K⟩ = 18.602 meV. With a gap of 1520 meV,

δ_np = −2 × 17.279 × 18.602/1520 = −0.423 meV.

Diagonalizing the full f(T) + V gives −0.408 meV. The first-order formula overstates the magnitude by about 4% of the full value. The main reason is the next term in f(T), +2T³/E_g², which has the opposite sign. It outweighs the second-order effect of −T²/E_g, which is of the same order in 1/E_g.

**Q.** Does this deviation vanish at low field, so that I can read the band-edge mass there?

**A.** The absolute deviation vanishes, but a small relative one remains. At zero field the Coulomb virial theorem gives ⟨K⟩ = −E(2p) = Ry*/4 = 1.46 meV. The relative change of slope is then −2 × 1.46/1520, or about −0.19%. A mass taken from the low-field slope absorbs it. When ħω_c dominates the binding energy, the ratio ⟨K⟩/ħω_c slowly approaches 1 (it is 1.08 at 10 T), though the difference doesn't vanish. The leading part of the first-order deviation is then −2(ħω_c)²/E_g. This is the band's part of the curvature you see.

**Q.** If the band lowers the excited states, shouldn't both of my lines move down?

**A.** Not necessarily, because the 1s state moves as well. At zero field, T acting on an eigenstate equals E − V, so

⟨T²⟩ = E² − 2E⟨V⟩ + ⟨V²⟩.

In units of Ry* and a*, V = −2/r. For 1s, E = −1, ⟨V⟩ = −2 and ⟨V²⟩ = 8, so ⟨T²⟩ = 1 − 4 + 8 = 5. For 2p, E = −1/4, ⟨V⟩ = −1/2 and ⟨V²⟩ = 1/3, so ⟨T²⟩ = 1/16 − 1/4 + 1/3 = 0.146. Multiplying by Ry*²/E_g, the first-order fall is 0.112 meV for 1s and 0.003 meV for 2p. In this model both lines therefore start slightly higher than in the parabolic one.

At 2 T the calculated 2p− line is still 0.102 meV higher in this model, and the 2p+ line 0.082 meV higher. Their separation is nevertheless smaller by 0.020 meV.

These line shifts shouldn't be carried over to a real donor, because the omitted gradient of V matters for 1s. If the two-band mass m[1 + (E − V)/E_g] is kept between the two momentum operators, the first-order fall is ⟨p·(E − V)p⟩/(2mE_g). For 1s, |∇ψ|² = |ψ|² in the units above, so the factor 5 is replaced by ⟨E − V⟩ = −1 + 2 = 1, and the fall is only 0.022 meV. At 2 T, to first order, this removes most of the rise of the 2p− line and practically all of the rise of the 2p+ line. The extra term acts only at the donor site, where the 2p± states vanish, so to this order the splitting keeps its value. The splitting is the cleaner quantity because the 1s shift cancels.

**Q.** Where do the phonons enter? Suppose, as a model input, that an LO phonon in GaAs costs 36.6 meV. That is more than my 2p+ line at 15 T.

**A.** The state 2p+ without a phonon can mix with 1s plus one LO phonon before their energies coincide. Write the interaction as

Σ_q [V_q exp(iq·r)b_q + h.c.],

where b_q removes a phonon. Let M_q be the matrix element from |2p+, no phonon⟩ to |1s, one phonon q⟩. All LO phonons are given the same energy ħω_LO. The 2p+ state then couples to one normalized combination, g⁻¹Σ_q M_q|1s, q⟩, with

g² = Σ_q |M_q|².

The orthogonal combinations have the same energy and no coupling to 2p+, so they stay where they are.

The strength V_q follows from electrostatics. Put a fixed electron density n(r) in the crystal, with Fourier component n_q. Each phonon oscillator is displaced and, on completing the square, gains the energy −|V_q|²|n_q|²/ħω_LO. The sum must equal the energy gained when the lattice responds, that is, when the permittivity changes from the high-frequency value ε∞ to the static value ε_s:

−Σ_q |V_q|²|n_q|²/ħω_LO = −(1/2)(e²/4πε₀)(1/ε∞ − 1/ε_s) ∬ n(r)n(r′)/|r−r′| d³r d³r′.

This holds for every n, so it fixes |V_q|² for each wave vector. The same weights can then be used with the transition density n = ψ*(1s)ψ(2p+), which is complex:

g² = (ħω_LO/2)(e²/4πε₀)(1/ε∞ − 1/ε_s)J,

J = ∬ n*(r)n(r′)/|r−r′| d³r d³r′.

At zero field J = 0.01707/a*. With ε∞ = 10.9, the difference of inverse permittivities is 0.01174, and e²/4πε₀ is 1440 meV nm. Hence

g² = 18.3 × 1440 × 0.01174 × 0.01707/9.87 = 0.535 meV²,

or g = 0.73 meV. In the calculation the field raises J, and g reaches 1.64 meV at 10 T and 1.79 meV at 15 T.

**Q.** The 2p− state must couple to the same phonons. Why doesn't the phonon shift cancel in the difference?

**A.** The couplings are equal, since changing 2p+ to 2p− only replaces n by its complex conjugate. The energy distances differ. Let Δ± be the energies of 2p± above 1s without phonons. For either state the two-level matrix is

[ Δ, g ; g, ħω_LO ],

with eigenvalues

E = (Δ + ħω_LO)/2 ∓ √([(ħω_LO − Δ)/2]² + g²).

Below resonance the donor-like state is the lower one. With D = ħω_LO − Δ, its shift is

s = D/2 − √(D²/4 + g²).

At 15 T the nonparabolic lines are at 5.215 and 30.246 meV, so D− = 31.385 meV and D+ = 6.354 meV. With g = 1.788 meV,

s+ = 3.177 − √(3.177² + 1.788²) = −0.469 meV,

s− = 15.693 − √(15.693² + 1.788²) = −0.102 meV.

The splitting changes by s+ − s− = −0.367 meV. Far from resonance s ≈ −g²/D, and since D− − D+ = Δ+ − Δ−, the change is

−g²(1/D+ − 1/D−) = −g²(Δ+ − Δ−)/(D+D−).

In the limit of zero field this is linear in B and looks like a slightly heavier mass. The field also raises g, so the change per tesla has already more than doubled at 2 T. As D+ closes, the growth becomes faster still.

**Q.** What should I see at the crossing itself?

**A.** In this two-level model Δ+ reaches ħω_LO at 18.80 T. Two levels then appear at ħω_LO ± g, separated by 2g = 3.74 meV, and each is half 2p+ and half 1s plus phonon. Light acting on the electron alone reaches them from 1s through their 2p+ part, so in the model the two lines have equal strength. In a real crystal the lower one is hard to see. Its energy, 34.7 meV, lies between the transverse phonon energy, ħω_LO√(ε∞/ε_s) = 34.2 meV, and ħω_LO. In this reststrahlen band GaAs reflects most of the light, and at 34.7 meV the amplitude of what enters falls by a factor e in about a micrometre. Above the crossing the state with more 2p+ character is the upper one, and this channel pushes it up instead of down.

**Q.** Put the two effects together. Which one dominates in my field range?

**A.** The cyclotron energy below uses the fixed mass 0.067 m₀. The phonon change uses the nonparabolic energies, with couplings from parabolic wave functions. All energies are in meV.

2 T: cyclotron 3.456, band −0.020, phonon −0.004, splitting 3.432
5 T: cyclotron 8.639, band −0.108, phonon −0.022, splitting 8.510
10 T: cyclotron 17.279, band −0.408, phonon −0.094, splitting 16.777
15 T: cyclotron 25.918, band −0.887, phonon −0.367, splitting 24.664

The band term is larger than this one phonon channel at all four fields. By the free-electron estimate given below, the sum over all phonon channels is larger than the band term at 2 T, but most of it is a constant change of mass. A second-order sum over all intermediate donor states gives roughly −0.11, −0.3 and −0.8 meV at 5, 10 and 15 T, comparable to the band term at each field. Of this, −0.08, −0.17 and −0.25 meV is the constant change of mass. The table takes 0.067 m₀ as the mass before either correction. From 5 to 15 T the band term grows by a factor of 8.2, while the phonon term grows by a factor of 17. If you convert the splitting S to an apparent mass, eħB/S, it rises from 0.0675 m₀ at 2 T to 0.0704 m₀ at 15 T, or by 4.4%. These splittings and masses belong to the one-channel model, and the other phonon channels lower the splitting further.

**Q.** Is 1s plus a phonon really the only phonon channel I need?

**A.** Close to its resonance it is the leading one. At 15 T it is the largest single channel, but the others together still give about −0.45 meV, more than its −0.367 meV. At low field it isn't even the largest. The 2p+ state can also mix with 2p− plus a phonon, and 2p− with 2p+ plus a phonon. For a coupling g′, second-order perturbation theory changes the splitting by

−g′²[1/(ħω_LO − S) − 1/(ħω_LO + S)].

This gives −0.005 meV at 2 T, slightly more than the channel I kept. At 15 T it gives −0.129 meV, about a third of the kept one. It has its own resonance where S = ħω_LO. With the parabolic value of 1.728 meV/T that would be at 21.2 T, and nonparabolicity moves it higher. Just above 18.8 T the two channels therefore push 2p+ in opposite directions, and the two-level picture is not enough.

A free electron shows what the sum over all channels does at small kinetic energy. Let r_p = √(ħ/2mω_LO) and

α = (e²/4πε₀)(1/ε∞ − 1/ε_s)/(2ħω_LO r_p).

Let κ² = T/ħω_LO < 1, and measure q in units of 1/r_p. The coupling found above is proportional to 1/q², which cancels the q² of the volume element. With μ the cosine of the angle between q and the electron's momentum, the second-order shift is

ΔE = −(αħω_LO/π) ∫₋₁¹dμ ∫₀^∞dq /(1 + q² − 2κqμ).

Reversing both q and μ leaves the integrand unchanged, so the q integral may run over the whole line with a factor 1/2. Completing the square then gives π/√(1 − κ²μ²), and the μ integral yields

ΔE = −αħω_LO arcsin(κ)/κ ≈ −αħω_LO − αT/6 − 3αT²/(40ħω_LO).

The term linear in T raises the mass by a fraction of about α/6, here 0.98% with α = 0.0586. A measured low-field mass already contains it. The T² term has the same form as the band term. Using it for the donor as an estimate gives −0.020 meV at 5 T. Higher terms are left out. For a free electron between its two lowest Landau levels at 5 T, they would add about a quarter to the T² part. The estimate overlaps with the separate channels above and must not be added to them.

**Q.** How far can I carry these numbers over to a real GaAs sample?

**A.** The parameters are rough values for lightly doped GaAs at liquid-helium temperature, where the thermal energy of 0.36 meV at 4.2 K is small beside the line energies. Real GaAs breaks the two-band assumption most directly, because other bands alter the coefficient of T². If that coefficient were 20% larger, the first-order band term at 10 T would change by about 0.08 meV. The real fourth-order term also has cubic rather than spherical symmetry, so the band term depends on the direction of B in the crystal, which this isotropic model leaves out. Spin matters less. With a rough g-factor slope of 6 per eV, the splitting at 10 T moves by ±0.03 meV for the two spin directions, which cancels if both are equally populated. A spin-orbit term λσ_z(L_z/ħ)(1/r)dV/dr, with σ_z = ±1 and a rough λ of 0.05 nm², moves the splitting at 10 T by 2λ⟨(1/r)dV/dr⟩, about 0.007 meV, in opposite directions for the two spins.

Charged impurities break the axial symmetry. Take one neighbour at distance R in the plane normal to B. Its field gradient adds a term of size (e²/4πε₀ε_s)(3x² − r²)/(2R³). The averages of x² in the p_x and p_y states are 3⟨ρ²⟩/4 and ⟨ρ²⟩/4, so

δ₀ = (3/4)(e²/4πε₀ε_s)⟨ρ²⟩/R³.

For R = 134 nm, the typical distance at 10¹⁴ charged centres per cm³, δ₀ is 0.031 meV at 2 T. In the two-state formula the splitting then rises by only 0.00014 meV. The uniform part of the neighbour's field is not included, and it matters far more. In second order it lowers both the 2p− and the 2p+ level by about 0.01 meV at 2 T, which leaves about +0.001 meV in the splitting. The cancellation isn't general: the same field changes the splitting by about −0.02 meV at 1 T and +0.07 meV at 0.5 T. From about 2 T upward the 2p+ level lies above the lowest Landau threshold, so a non-axial field also couples it to unbound states. The value above is therefore not a bound on the effect of disorder.

**Q.** Then what does a measured deviation prove?

**A.** If the splitting departs from proportionality to B by more than the measuring error, at least one condition of the theorem fails. A deviation from a line drawn with an assumed mass may only mean that the mass is wrong. To assign it to the band and the phonons, first fix the mass from the low-field slope. A non-axial potential can raise or lower the splitting, so compare samples with different impurity concentrations, and keep the spin populations in view. A downward curvature that follows ħω_c⟨K⟩ is what nonparabolicity predicts, though the T² part of the phonon shift has the same form and can't be separated by shape alone. An extra downward bend that steepens as the 2p+ line approaches ħω_LO, with a second line emerging above ħω_LO, is the sign of resonant polaron coupling. The Coulomb binding, however strongly the field changes it, can't produce either one while the band is parabolic and the potential is axial. The numerical output lists the line positions behind these values.

Table of computed values

```
Landau-gauge test, model units (effective hartree):
  hbar omega_c = 0.2, computed p splitting = 0.199999
  hbar omega_c = 0.5, computed p splitting = 0.500000
  hbar omega_c = 1.0, computed p splitting = 1.000000
  oval potential: splitting 0.0319 at b=0, 0.2028 at b=0.2
GaAs rough inputs: m/m0 = 0.067, eps_s = 12.5, eps_inf = 10.9
  gap = 1520 meV, LO phonon = 36.6 meV
Effective rydberg = 5.834 meV, effective Bohr radius = 9.87 nm
hbar omega_c per tesla = 1.7279 meV/T
Parabolic donor lines from 1s (meV):
  B= 2.0 T: to 2p- 3.967, to 2p+ 7.423
  B= 5.0 T: to 2p- 4.206, to 2p+ 12.845
  B=10.0 T: to 2p- 4.657, to 2p+ 21.935
  B=15.0 T: to 2p- 5.038, to 2p+ 30.956
Nonparabolic donor lines from 1s, no phonons (meV):
  B= 2.0 T: to 2p- 4.069, to 2p+ 7.505
  B= 5.0 T: to 2p- 4.322, to 2p+ 12.853
  B=10.0 T: to 2p- 4.803, to 2p+ 21.674
  B=15.0 T: to 2p- 5.215, to 2p+ 30.246
Splitting: ideal; nonparabolic change full, first order; 1s+LO change (meV):
  B= 2.0 T: 3.456; -0.0198, -0.0199; -0.0043
  B= 5.0 T: 8.639; -0.1084, -0.1104; -0.0215
  B=10.0 T: 17.279; -0.4078, -0.4229; -0.0938
  B=15.0 T: 25.918; -0.8872, -0.9364; -0.3672
Resulting splitting (meV) and apparent mass (m0):
  B= 2.0 T: 3.432, 0.06747
  B= 5.0 T: 8.510, 0.06802
  B=10.0 T: 16.777, 0.06900
  B=15.0 T: 24.664, 0.07041
Mean K of 2p at 10 T = 18.602 meV
J at zero field = 0.01707, radial integral = 0.01707 (1/a*)
Coupling g at 10 T = 1.641 meV, at 15 T = 1.788 meV
1s-2p+ phonon resonance at B = 18.80 T
  gap there, 2g = 3.743 meV
Larger basis at 15 T, shifts (meV):
  2p+ line 0.00047, nonparabolic 0.000011, phonon -0.000013
Neglected effects on the splitting (meV):
  2p- plus LO channel, B= 2.0 T: -0.0052
  2p- plus LO channel, B= 5.0 T: -0.0176
  2p- plus LO channel, B=10.0 T: -0.0519
  2p- plus LO channel, B=15.0 T: -0.1291
  free-polaron curvature estimate at 5 T: -0.0202
  g-factor energy dependence at 10 T: +/-0.0300 (slope 6/eV)
  spin-orbit at 10 T: 0.006636 (coefficient 0.05 nm2)
  charged neighbour at 134 nm, 2 T: 0.00014
    its zero-field type splitting delta0 = 0.0309 meV
    charged-centre density = 1e+14 cm-3
Froehlich alpha = 0.0586, relative mass change alpha/6 = 0.98 %
Thermal energy at 4.2 K = 0.362 meV
```
